**Mass balance in level-set island growth through coalescence**

The program evolves islands, where the signed distance φ is positive, together with the adatom density ρ, diffusion constant D and pair capture number σ. Lengths are in lattice constants and time is in monolayers. It asserts that the spectral binding time agrees with a direct absorbing-walk solution, that the signed-distance law holds for a growing ellipse, and that diffusion and edge speed agree with circular-island formulas within 3%. For two islands merging without closure, it asserts that the defect on the finest grid is below 60% of that on the coarsest and below 2% of the deposit, and that the merger step changes it by less than one atom. The output shows defects of 7.89, 3.93 and 2.59 atoms at grid spacings of 1, 1/2 and 1/3. In the stochastic run, 15 islands nucleate and 5 remain after 0.6 monolayers. Closure enforces the global ledger by construction; a separate spline measurement of the final area leaves a difference of 1.4 atoms, or 0.22% of the deposit, within the asserted 3%.

## Verification by program

```python
# Result under test: island atoms + adatoms + atoms in pending pairs = deposit,
# also through coalescence. A plain level-set step has a defect that falls on
# refinement; scaling the edge displacement removes the global defect.
# Units: lattice constant a = 1, one atom per a^2, flux F = 1 ML per unit time.
# phi > 0: island (signed distance); rho: adatom density; D: diffusion constant;
# sigma: pair capture number; h: grid spacing; v: outward edge speed.
import numpy as np
from scipy import ndimage
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix, csc_matrix
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import splu
from scipy.spatial import cKDTree

BOX = 32.0
D = 1.0e4
RELAX = 1.0
CLEARANCE = 1.2


def wrap(d):
    return d - BOX * np.round(d / BOX)


class Grid:
    def __init__(self, n):
        self.n, self.h, self.size = n, BOX / n, n * n
        idx = np.arange(n * n).reshape(n, n)
        self.tail = np.concatenate([idx.ravel(), idx.ravel()])
        self.head = np.concatenate([np.roll(idx, -1, 0).ravel(),
                                    np.roll(idx, -1, 1).ravel()])
        self.axis = np.repeat([0, 1], n * n)
        x = np.arange(n) * self.h
        self.xy = np.stack(np.meshgrid(x, x, indexing="ij"), -1).reshape(-1, 2)

    def distance(self, centre):
        return np.linalg.norm(wrap(self.xy - np.asarray(centre)), axis=1)

    def area(self, phi):
        """Area of phi > 0 for linear interpolation on triangles."""
        f = phi.reshape(self.n, self.n)
        right, up = np.roll(f, -1, 0), np.roll(f, -1, 1)
        diag = np.roll(right, -1, 1)
        a = np.concatenate([f.ravel(), f.ravel()])
        b = np.concatenate([right.ravel(), up.ravel()])
        c = np.concatenate([diag.ravel(), diag.ravel()])
        small, large = np.minimum(a, b), np.maximum(a, b)
        lo, hi = np.minimum(small, c), np.maximum(large, c)
        mid = np.maximum(small, np.minimum(large, c))
        total = np.count_nonzero(lo > 0)
        one = (mid <= 0) & (hi > 0)
        two = (lo <= 0) & (mid > 0)
        total += np.sum(hi[one]**2 / ((hi[one] - lo[one]) * (hi[one] - mid[one])))
        total += np.sum(1 - lo[two]**2 / ((mid[two] - lo[two]) * (hi[two] - lo[two])))
        return 0.5 * self.h**2 * total

    def islands(self, phi):
        inside = phi > 0
        if not inside.any():
            return 0
        keep = inside[self.tail] & inside[self.head]
        graph = coo_matrix((np.ones(keep.sum()), (self.tail[keep], self.head[keep])),
                           shape=(self.size, self.size))
        labels = connected_components(graph, directed=False)[1]
        return len(np.unique(labels[inside]))

    def edge(self, phi):
        """Cut grid edges: mask, fraction, position, outward normal, length."""
        inside = phi > 0
        cut = inside[self.tail] != inside[self.head]
        i, j, ax = self.tail[cut], self.head[cut], self.axis[cut]
        frac = np.clip(phi[i] / (phi[i] - phi[j]), 1e-3, 1 - 1e-3)
        pos = self.xy[i].copy()
        pos[np.arange(len(i)), ax] += frac * self.h
        pos = np.mod(pos, BOX)
        f = phi.reshape(self.n, self.n)
        grad = np.stack([(np.roll(f, -1, k) - np.roll(f, 1, k)).ravel()
                         for k in (0, 1)], -1)
        normal = -((1 - frac)[:, None] * grad[i] + frac[:, None] * grad[j])
        normal /= np.linalg.norm(normal, axis=1)[:, None] + 1e-12
        length = self.h * np.maximum(np.abs(normal[np.arange(len(i)), ax]), 0.05)
        return cut, frac, pos, normal, length

    def diffuse(self, rho, dt, cut, frac, loss):
        """Implicit step with rho = 0 on edges; returns rho and captured flux."""
        k = D / self.h**2
        i, j = self.tail[~cut], self.head[~cut]
        ci, cj = self.tail[cut], self.head[cut]
        diag = 1 / dt + loss
        diag = diag + k * (np.bincount(i, minlength=self.size)
                           + np.bincount(j, minlength=self.size))
        diag += np.bincount(ci, weights=k / frac, minlength=self.size)
        diag += np.bincount(cj, weights=k / (1 - frac), minlength=self.size)
        nodes = np.arange(self.size)
        off = np.full(len(i), -k)
        matrix = csc_matrix((np.concatenate([diag, off, off]),
                             (np.concatenate([nodes, i, j]),
                              np.concatenate([nodes, j, i]))),
                            shape=(self.size, self.size))
        solver = splu(matrix, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                      options={"SymmetricMode": True})
        new = solver.solve(rho / dt + 1.0)
        return new, D * (new[ci] / frac + new[cj] / (1 - frac))


def edge_speed(flux, pos, normal, length):
    """Spread captured atoms over nearby edge points, keeping their total."""
    tree = cKDTree(pos, boxsize=BOX)
    pairs = tree.query_pairs(3 * RELAX, output_type="ndarray")
    p, q = pairs[:, 0], pairs[:, 1]
    d2 = np.sum(wrap(pos[p] - pos[q])**2, axis=1)
    w = np.exp(-d2 / (2 * RELAX**2))
    w *= np.maximum(0, np.sum(normal[p] * normal[q], axis=1))
    m = len(pos)

    def spread(f):
        return (f + np.bincount(p, weights=w * f[q], minlength=m)
                + np.bincount(q, weights=w * f[p], minlength=m))
    return spread(flux / spread(length)), tree


def grow(grid, phi, end, dt, sigma=0.0, closure=False, rng=None):
    """Evolve the surface; return final phi, history and summary data."""
    h = grid.h
    phi, rho = phi.copy(), np.zeros(grid.size)
    start = captured = grid.area(phi)
    t = count = step_defects = 0.0
    placed, scales, history = 0, [], []
    while t < end - 1e-12:
        dt = min(dt, end - t)
        cut, frac, pos, normal, length = grid.edge(phi)
        zone = (phi < -CLEARANCE) & (sigma > 0)
        old = rho
        rho, flux = grid.diffuse(old, dt, cut, frac, 2 * sigma * D * old * zone)
        rate = h**2 * sigma * D * np.sum((old * rho)[zone])
        count += dt * rate
        captured += dt * flux.sum()
        fastest = 0.0
        if len(pos):
            v, tree = edge_speed(flux, pos, normal, length)
            fastest = v.max()
            near = tree.query(grid.xy)[1]
            r = wrap(grid.xy - pos[near])
            tangent = np.stack([-normal[near, 1], normal[near, 0]], -1)
            along = np.clip(np.sum(r * tangent, axis=1), -0.75 * h, 0.75 * h)
            dist = np.linalg.norm(r - along[:, None] * tangent, axis=1)
            phi = np.where(np.abs(phi) > 2 * h, np.sign(phi) * dist, phi)
            move = dt * v[near]
            scale = 1.0
            if closure:
                def excess(s):
                    return grid.area(phi + s * move) - captured
                step_defects += excess(1.0)
                scale = brentq(excess, -2, 6, xtol=1e-12, rtol=1e-12)
                scales.append(scale)
            phi = phi + scale * move
        while int(count) > placed:
            weight = old * rho * (phi < -CLEARANCE)
            if weight.sum() <= 0:
                break
            site = rng.choice(grid.size, p=weight / weight.sum())
            d, before = grid.distance(grid.xy[site]), grid.area(phi)
            radius = brentq(lambda s: grid.area(np.maximum(phi, s - d)) - before - 2,
                            0.3, 1.7, xtol=1e-12)
            phi = np.maximum(phi, radius - d)
            captured += 2
            placed += 1
        t += dt
        area, adatoms = grid.area(phi), h**2 * rho.sum()
        pending = 2 * (count - placed)
        defect = area + adatoms + pending - start - t * BOX**2
        history.append((t, area, adatoms, pending, grid.islands(phi), defect))
        dt = min(1.2 * dt, 0.02 * h, 0.5 * h / max(fastest, 1e-9),
                 0.5 / max(rate, 1e-9))
        assert len(history) < 3000
    return phi, np.array(history), placed, step_defects, np.array(scales)


print(f"Box side {BOX:.0f} a; D/F {D:.0f} a^2 per ML; relaxation length {RELAX:.1f} a")

# Pair capture number: spectral sum against a direct absorbing-walk solution.
side = int(BOX)
M = side**2
c = np.cos(2 * np.pi * np.arange(side) / side)
eigen = ((c[:, None] + c[None, :]) / 2).ravel()[1:]
hops = np.sum(1 / (1 - eigen)) - (M - 1)**2 / M
sites = np.arange(M).reshape(side, side)
walk = np.eye(M)
for ax in (0, 1):
    for shift in (1, -1):
        walk[sites.ravel(), np.roll(sites, shift, ax).ravel()] -= 0.25
bound = [sites[0, 0], sites[1, 0], sites[-1, 0], sites[0, 1], sites[0, -1]]
free = np.setdiff1d(np.arange(M), bound)
direct = np.linalg.solve(walk[np.ix_(free, free)], np.ones(len(free))).sum() / M
assert abs(hops / direct - 1) < 1e-8
sigma = 4 * M / hops
print(f"Mean relative hops to binding: sum {hops:.3f}, direct {direct:.3f}")
print(f"Pair capture number sigma: {sigma:.4f} (dimensionless)")

# Signed-distance law for an ellipse whose semi-axes grow at different rates.
point, axes, growth = np.array([5.0, 3.0]), np.array([4.0, 2.0]), np.array([1.0, 0.3])


def closest(time):
    ab = axes + growth * time
    res = minimize_scalar(lambda u: np.hypot(ab[0] * np.cos(u) - point[0],
                                             ab[1] * np.sin(u) - point[1]),
                          bounds=(0, np.pi / 2), method="bounded",
                          options={"xatol": 1e-10})
    return res.fun, res.x


fd = -(closest(1e-3)[0] - closest(-1e-3)[0]) / 2e-3
u = closest(0)[1]
n_vec = np.array([axes[1] * np.cos(u), axes[0] * np.sin(u)])
vn = np.dot(growth * [np.cos(u), np.sin(u)], n_vec / np.linalg.norm(n_vec))
assert abs(fd - vn) < 1e-5
print(f"Ellipse: d(phi)/dt {fd:.6f}, closest-point speed {vn:.6f} a/ML")

# Steady diffusion on and around one circular island.
grid = Grid(64)
R = 5.0
r = grid.distance([16, 16])
cut, frac, pos, normal, length = grid.edge(R - r)
rho, flux = grid.diffuse(np.zeros(grid.size), 1e6, cut, frac, np.zeros(grid.size))
top = r < R
exact = (R**2 - r[top]**2) / (4 * D)
error = np.max(np.abs(rho[top] - exact)) / exact.max()
v, _ = edge_speed(flux, pos, normal, length)
mean_v = np.sum(length * v) / length.sum()
assert error < 0.03
assert abs(np.sum(length * v) / flux.sum() - 1) < 1e-10
assert abs(mean_v / (BOX**2 / (2 * np.pi * R)) - 1) < 0.03
print(f"Circle R={R:.0f} a: top-density error {100*error:.3f} % of its maximum")
print(f"Circle mean edge speed: grid {mean_v:.3f}, "
      f"formula {BOX**2/(2*np.pi*R):.3f} a/ML")

# Coalescence of two islands without closure on three grids.
gap, end = 1.2, 0.35
print(f"Two islands: radius {R:.1f} a, gap {gap:.1f} a, deposit {end*BOX**2:.1f} atoms")
defects = []
for n in (32, 64, 96):
    g = Grid(n)
    offset = R + gap / 2
    phi = R - np.minimum(g.distance([16 - offset, 16]), g.distance([16 + offset, 16]))
    assert g.islands(phi) == 2
    final, hist, _, _, _ = grow(g, phi, end, 0.005 * g.h)
    assert hist[-1, 4] == 1 and final.reshape(n, n)[n // 2, n // 2] > 0
    merge = int(np.argmax(hist[:, 4] == 1))
    assert merge > 0
    defects.append(hist[-1, 5])
    print(f"h={g.h:.4f} a: {len(hist)} steps, merger step ends at {hist[merge,0]:.4f} ML, "
          f"final defect {hist[-1,5]:+.4f} atoms")
jump = hist[merge, 5] - hist[merge - 1, 5]
print(f"Finest grid defect before/after merger step: {hist[merge-1,5]:+.4f} / "
      f"{hist[merge,5]:+.4f} atoms")
print(f"Finest grid defect / deposit: {100*defects[-1]/(end*BOX**2):+.4f} %")
assert abs(jump) < 1.0
assert abs(defects[-1]) < 0.6 * abs(defects[0])
assert abs(defects[-1]) < 0.02 * end * BOX**2

# Stochastic nucleation, growth and coalescence with closure.
end = 0.6
final, hist, placed, raw, scales = grow(grid, np.full(grid.size, -BOX), end, 1e-4,
                                        sigma, True, np.random.default_rng(7))
print(f"Stochastic run: h={grid.h:.2f} a, {len(hist)} steps, deposit "
      f"{end*BOX**2:.1f} atoms")
for level in (0.01, 0.05, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6):
    row = hist[np.argmin(np.abs(hist[:, 0] - level))]
    print(f"t={row[0]:.4f} ML: islands {row[4]:.0f}; atoms in islands {row[1]:.3f}, "
          f"adatoms {row[2]:.3f}, pending {row[3]:.3f}")
mergers = placed - int(hist[-1, 4])
worst = np.max(np.abs(hist[:, 5]))
fine = np.arange(8 * grid.n) / 8
coords = np.meshgrid(fine, fine, indexing="ij")
spline = ndimage.map_coordinates(final.reshape(grid.n, grid.n), coords, order=3,
                                 mode="grid-wrap")
spline_area = BOX**2 * np.mean(spline > 0)
balance = spline_area + hist[-1, 2] + hist[-1, 3] - end * BOX**2
print(f"Islands nucleated {placed}; net loss of islands by merging {mergers}")
print(f"Largest ledger defect with closure: {worst:.2e} atoms")
print(f"Sum of one-step defects removed by closure: {raw:+.3f} atoms")
print(f"Closure factor: mean {scales.mean():.4f}, median {np.median(scales):.4f}, "
      f"range {scales.min():.4f} to {scales.max():.4f}")
print(f"Final island area by spline: {spline_area:.3f} a^2")
print(f"Balance with spline area: {balance:+.3f} atoms "
      f"({100*balance/(end*BOX**2):+.3f} % of deposit)")
assert mergers > 0
assert worst < 1e-5
assert abs(balance) < 0.03 * end * BOX**2
print("OK")
```

Printed output:

```
Box side 32 a; D/F 10000 a^2 per ML; relaxation length 1.0 a
Mean relative hops to binding: sum 1436.935, direct 1436.935
Pair capture number sigma: 2.8505 (dimensionless)
Ellipse: d(phi)/dt 0.659877, closest-point speed 0.659877 a/ML
Circle R=5 a: top-density error 0.157 % of its maximum
Circle mean edge speed: grid 33.001, formula 32.595 a/ML
Two islands: radius 5.0 a, gap 1.2 a, deposit 358.4 atoms
h=1.0000 a: 22 steps, merger step ends at 0.1625 ML, final defect +7.8931 atoms
h=0.5000 a: 39 steps, merger step ends at 0.1612 ML, final defect +3.9289 atoms
h=0.3333 a: 57 steps, merger step ends at 0.1608 ML, final defect +2.5947 atoms
Finest grid defect before/after merger step: +1.5228 / +1.5936 atoms
Finest grid defect / deposit: +0.7240 %
Stochastic run: h=0.50 a, 91 steps, deposit 614.4 atoms
t=0.0096 ML: islands 2; atoms in islands 4.723, adatoms 3.788, pending 1.311
t=0.0516 ML: islands 10; atoms in islands 50.253, adatoms 1.699, pending 0.927
t=0.0978 ML: islands 12; atoms in islands 97.374, adatoms 0.970, pending 1.835
t=0.1978 ML: islands 14; atoms in islands 200.700, adatoms 0.488, pending 1.391
t=0.2978 ML: islands 14; atoms in islands 304.101, adatoms 0.297, pending 0.580
t=0.3978 ML: islands 13; atoms in islands 406.113, adatoms 0.211, pending 1.055
t=0.4978 ML: islands 10; atoms in islands 508.357, adatoms 0.175, pending 1.246
t=0.6000 ML: islands 5; atoms in islands 612.888, adatoms 0.191, pending 1.321
Islands nucleated 15; net loss of islands by merging 10
Largest ledger defect with closure: 5.23e-12 atoms
Sum of one-step defects removed by closure: +26.808 atoms
Closure factor: mean 0.9514, median 0.9547, range 0.9000 to 0.9761
Final island area by spline: 611.508 a^2
Balance with spline area: -1.380 atoms (-0.225 % of deposit)
OK
```
